# Why filling a Kane subband extends intersubband absorption to lower energy: a numerical check

```python
# Result under test: in a hard-wall Kane well the vertical spacing of subbands
# 1 and 2 shrinks with in-plane wave number k, so filling subband 1 extends the
# independent-electron absorption band downwards, at a height free of density.
# Symbols: gap = Kane gap (eV), mass = band-edge mass / free mass, width = well
# width (nm), S_n = sqrt(1 + 4 gamma_n/gap), gamma_n = hbar^2 K_n^2/(2 mass),
# K_n^2 = (n pi/width)^2 + k^2. Energies in eV, lengths in nm internally.
# Coulomb coupling, temperature, barrier and spin-orbit effects are also sized.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.optimize import brentq

gap, mass, width, density, permittivity = 0.4, 0.025, 8.0, 0.01, 15.0
hbar2_m0 = const.hbar**2 / const.m_e / const.e * 1e18
hbar2_m = hbar2_m0 / mass
coulomb = const.e / const.epsilon_0 * 1e9 / permittivity
conductance_unit = const.e**2 / const.hbar * 1e6
k_fermi = np.sqrt(2 * np.pi * density)


def root_s(n, k, eg=gap):
    return np.sqrt(1 + 2 * hbar2_m * ((n * np.pi / width)**2 + k**2) / eg)


def energy(n, k, eg=gap):
    return eg * (root_s(n, k, eg) - 1) / 2


def spacing(k):
    return energy(2, k) - energy(1, k)


def hbar_velocity(k):
    s1, s2 = root_s(1, k), root_s(2, k)
    derivative = 8 / (3 * width)
    return (hbar2_m * derivative * (s1 + s2 + 2)
            / (2 * np.sqrt(s1 * s2 * (s1 + 1) * (s2 + 1))))


def sheet_height(photon):
    # Sheet conductance in units e^2/hbar at a photon energy inside the band.
    difference = 2 * photon / gap
    total = 6 * hbar2_m * (np.pi / width)**2 / gap / difference
    s1, s2 = (total - difference) / 2, (total + difference) / 2
    return (hbar2_m * (8 / (3 * width))**2 / (2 * gap) * (total + 2)**2
            / ((s1 + 1) * (s2 + 1) * difference**2))


def grid_well(k, eg=gap, points=120):
    # Direct diagonalization: phi and u_parallel on nodes, u_z on half nodes.
    step = width / (points + 1)
    coupling = np.sqrt(hbar2_m * eg / 2)
    diff = np.zeros((points + 1, points))
    index = np.arange(points)
    diff[index, index] = 1 / step
    diff[index + 1, index] = -1 / step
    size = 3 * points + 1
    h = np.zeros((size, size))
    h[points:2 * points + 1, :points] = coupling * diff
    h[:points, points:2 * points + 1] = coupling * diff.T
    h[2 * points + 1:, :points] = coupling * k * np.eye(points)
    h[:points, 2 * points + 1:] = coupling * k * np.eye(points)
    h[np.arange(points, size), np.arange(points, size)] = -eg
    values, vectors = np.linalg.eigh(h)
    chosen = np.where(values > -eg / 2)[0][:2]
    nodes = step * np.arange(1, points + 1)
    halves = step * (np.arange(points + 1) + 0.5)
    position = np.concatenate([nodes, halves, nodes])
    dipole = abs(vectors[:, chosen[1]] @ (position * vectors[:, chosen[0]]))
    return values[chosen[0]], values[chosen[1]], dipole


# Energies, dipoles and in-plane masses against the coupled-envelope grid.
for k in (0.0, k_fermi):
    e1, e2, dipole = grid_well(k)
    assert abs(e1 - energy(1, k)) < 5e-4 and abs(e2 - energy(2, k)) < 5e-4
    assert abs(dipole * (e2 - e1) / hbar_velocity(k) - 1) < 3e-3
grid_zero = grid_well(0.0)
small_k = 0.1 * k_fermi
grid_small = grid_well(small_k)
grid_drop = (grid_zero[1] - grid_zero[0]) - (grid_small[1] - grid_small[0])
slope = 1 / root_s(1, 0) - 1 / root_s(2, 0)
assert abs(grid_drop / (hbar2_m * small_k**2 / 2 * slope) - 1) < 0.01
threshold = 3 * np.pi / (2 * width**2)
assert abs(grid_well(np.sqrt(2 * np.pi * threshold))[0] - grid_zero[1]) < 1e-3
assert density < threshold

# Absorption of inner and outer halves of the Fermi disc, summed from the grid.
gauss_x, gauss_w = np.polynomial.legendre.leggauss(3)
for low, high in ((0.0, 0.5), (0.5, 1.0)):
    summed = 0.0
    for x, weight in zip(gauss_x, gauss_w):
        k2 = k_fermi**2 * ((low + high) / 2 + (high - low) / 2 * x)
        e1, e2, dipole = grid_well(np.sqrt(k2))
        summed += (weight * k_fermi**2 * (high - low) / 4
                   * dipole**2 * (e2 - e1))
    edges = (spacing(k_fermi * np.sqrt(high)), spacing(k_fermi * np.sqrt(low)))
    assert abs(quad(sheet_height, *edges)[0] / summed - 1) < 3e-3

# Control: the same band-edge mass with almost no nonparabolicity.
band_width = spacing(0) - spacing(k_fermi)
flat_zero, flat_fermi = grid_well(0.0, 4000.0), grid_well(k_fermi, 4000.0)
control_width = (flat_zero[1] - flat_zero[0]) - (flat_fermi[1] - flat_fermi[0])
assert abs(control_width) < 0.01 * band_width


def charge_lengths(eg):
    # Lengths for depolarization and static Hartree shift from spinors at k=0.
    z = np.linspace(0, width, 4001)
    p = np.sqrt(hbar2_m * eg / 2)
    states = []
    for n in (1, 2):
        q = n * np.pi / width
        phi = np.sin(q * z)
        u = p * q * np.cos(q * z) / (energy(n, 0, eg) + eg)
        norm = np.sqrt(trapezoid(phi**2 + u**2, z))
        states.append((phi / norm, u / norm))

    def cumulative(a, b):
        rho = states[a][0] * states[b][0] + states[a][1] * states[b][1]
        return cumulative_trapezoid(rho, z, initial=0)

    g1, g2, g12 = cumulative(0, 0), cumulative(1, 1), cumulative(0, 1)
    return trapezoid(g12**2, z), trapezoid((g1 - 0.5) * (g2 - g1), z)


assert abs(charge_lengths(4000.0)[0] / (5 * width / (9 * np.pi**2)) - 1) < 2e-3
depol_length, hartree_length = charge_lengths(gap)
depol_shift = coulomb * density * depol_length
hartree_shift = coulomb * density * hartree_length

# Collective mode of a flat band: direct diagonalization against closed forms.
ratio = band_width / depol_shift
cells = 800
levels = band_width * ((np.arange(cells) + 0.5) / cells - 1)
values, vectors = np.linalg.eigh(np.diag(levels) + depol_shift / cells)
box_offset = band_width / np.expm1(ratio)
box_weight = (ratio / 2)**2 / np.sinh(ratio / 2)**2
assert abs(values[-1] / box_offset - 1) < 0.02
assert abs(vectors[:, -1].sum()**2 / cells / box_weight - 1) < 0.02

# Line with the true subband spacings, split into equal numbers of electrons.
cells = 600
k_cells = k_fermi * np.sqrt((np.arange(cells) + 0.5) / cells)
transitions = spacing(k_cells)
bright = np.ones(cells) / np.sqrt(cells)
screening = coulomb * root_s(1, 0) / (2 * np.pi * hbar2_m)
exchange = np.zeros((cells, cells))
angles = (np.arange(64) + 0.5) * np.pi / 64
for angle in angles:
    q2 = (k_cells[:, None]**2 + k_cells[None, :]**2
          - 2 * np.outer(k_cells, k_cells) * np.cos(angle))
    exchange += coulomb / (2 * (np.sqrt(np.maximum(q2, 0)) + screening))
exchange *= density / (2 * cells * len(angles))
h_depol = np.diag(transitions) + depol_shift / cells
h_full = h_depol + np.diag(exchange.sum(axis=1)) - exchange
life_width = 0.006


def line(hamiltonian):
    modes, vecs = np.linalg.eigh(hamiltonian)
    strength = (bright @ vecs)**2
    mean = strength @ modes
    rms = np.sqrt(strength @ (modes - mean)**2)
    photon = np.arange(spacing(k_fermi) - 0.04, spacing(0) + 0.04, 1e-4)
    shape = (strength / ((photon[:, None] - modes)**2
                         + life_width**2 / 4)).sum(axis=1)
    above = photon[shape >= shape.max() / 2]
    return (mean, rms, photon[shape.argmax()], above[-1] - above[0],
            modes[-1], strength[-1])


free_line = line(np.diag(transitions))
depol_line, full_line = line(h_depol), line(h_full)
for coupled in (depol_line, full_line):
    assert abs(coupled[0] - free_line[0] - depol_shift) < 1e-9
    assert abs(coupled[1] - free_line[1]) < 1e-9
    assert coupled[3] < free_line[3]
assert free_line[3] > 2 * life_width

# Thermal occupation at 300 K, with the density held fixed.
thermal = const.k * 300 / const.e
k2_max = 6.0
k2_grid = (np.arange(40000) + 0.5) * k2_max / 40000
k_grid = np.sqrt(k2_grid)
cell = k2_max / len(k2_grid) / (2 * np.pi)


def occupation(n, mu):
    return 1 / (np.exp((energy(n, k_grid) - mu) / thermal) + 1)


mu = brentq(lambda x: cell * (occupation(1, x) + occupation(2, x)).sum()
            - density, -0.5, 1.0)
f1, f2 = occupation(1, mu), occupation(2, mu)
hot_weight = (f1 - f2) / (f1 - f2).sum()
hot_spacing = spacing(k_grid)
hot_mean = hot_weight @ hot_spacing
hot_rms = np.sqrt(hot_weight @ (hot_spacing - hot_mean)**2)
hot_tail = hot_weight[hot_spacing < spacing(k_fermi)].sum()


def barrier_energy(n, k, barrier):
    p2 = hbar2_m * gap / 2

    def phase(e):
        q = np.sqrt(max(e * (e + gap) / p2 - k**2, 0))
        decay = np.sqrt(k**2 + (barrier - e) * (e + gap) / p2)
        return q * width + 2 * np.arctan(q / decay) - n * np.pi

    bulk = gap / 2 * (np.sqrt(1 + 2 * hbar2_m * k**2 / gap) - 1)
    return brentq(phase, bulk, min(barrier - 1e-9, 5.0))


def barrier_spacing(k, barrier):
    return barrier_energy(2, k, barrier) - barrier_energy(1, k, barrier)


assert abs(barrier_spacing(0, 1e6) - spacing(0)) < 1e-3
barrier_top = barrier_spacing(0, 2.0)
barrier_width = barrier_top - barrier_spacing(k_fermi, 2.0)


def split_spacing(k, split):
    def level(n):
        gamma = hbar2_m / 2 * ((n * np.pi / width)**2 + k**2)
        norm = 2 / gap + 1 / (gap + split)
        return brentq(lambda e: gamma / norm * (2 / (e + gap)
                      + 1 / (e + gap + split)) - e, 0, gamma * 1.001)
    return level(2) - level(1)


assert abs(split_spacing(k_fermi, 0.0) - spacing(k_fermi)) < 1e-9
split_top = split_spacing(0, 0.4)
split_width = split_top - split_spacing(k_fermi, 0.4)

print(f"Kane gap: {gap:.2f} eV; band-edge mass: {mass:.3f} m0")
print(f"well width: {width:.1f} nm; relative permittivity: {permittivity:.0f}")
print(f"sheet density: {density * 1e14:.2e} cm^-2")
print(f"Fermi wave number: {k_fermi:.4f} nm^-1")
print(f"hbar^2 kF^2/(2m): {hbar2_m * k_fermi**2 / 2 * 1e3:.2f} meV")
for label, k in (("k=0", 0.0), ("k=kF", k_fermi)):
    print(f"S1, S2 at {label}: {root_s(1, k):.4f}, {root_s(2, k):.4f}")
    print(f"E1, E2 at {label}: {energy(1, k) * 1e3:.2f}, "
          f"{energy(2, k) * 1e3:.2f} meV")
    print(f"spacing at {label}: {spacing(k) * 1e3:.2f} meV")
print(f"in-plane masses at k=0: {mass * root_s(1, 0):.4f}, "
      f"{mass * root_s(2, 0):.4f} m0")
print(f"band width: {band_width * 1e3:.2f} meV")
print(f"first-order width: {hbar2_m * k_fermi**2 / 2 * slope * 1e3:.2f} meV")
print(f"near-parabolic control width: {control_width * 1e3:.3f} meV")
print(f"second subband fills at: {threshold * 1e14:.2e} cm^-2")
for part in (0.25, 0.5, 1.0):
    edge = spacing(k_fermi * np.sqrt(part))
    print(f"n={part * density * 1e14:.2e} cm^-2: lower edge {edge * 1e3:.2f}, "
          f"width {(spacing(0) - edge) * 1e3:.2f} meV")
for label, k in (("upper", 0.0), ("lower", k_fermi)):
    height = sheet_height(spacing(k)) * conductance_unit
    print(f"sheet conductance at {label} edge: {height:.1f} uS")
dipoles = [hbar_velocity(k) / spacing(k) for k in (0.0, k_fermi)]
print(f"dipole length at k=0, kF: {dipoles[0]:.4f}, {dipoles[1]:.4f} nm")
print(f"depolarization shift s: {depol_shift * 1e3:.2f} meV")
print(f"ratio r = band width/s: {ratio:.3f}")
print(f"flat-band collective offset: {box_offset * 1e3:.3f} meV")
print(f"flat-band collective weight: {box_weight:.3f}")
print(f"true-band top mode offset: {(depol_line[4] - spacing(0)) * 1e3:.3f} meV")
print(f"true-band top mode weight: {depol_line[5]:.3f}")
print(f"assumed lifetime FWHM: {life_width * 1e3:.1f} meV")
for label, data in (("independent", free_line), ("depolarized", depol_line),
                    ("with exchange", full_line)):
    print(f"{label}: mean {data[0] * 1e3:.2f}, rms {data[1] * 1e3:.2f} meV")
    print(f"{label}: peak {data[2] * 1e3:.1f}, FWHM {data[3] * 1e3:.1f} meV")
print(f"screening wave number: {screening:.4f} nm^-1")
print(f"static Hartree shift of spacing: {hartree_shift * 1e3:.2f} meV")
print(f"300 K: mean {hot_mean * 1e3:.2f}, rms {hot_rms * 1e3:.2f} meV")
print(f"300 K: weight below cold lower edge {hot_tail:.3f}")
print(f"300 K: upper-subband fraction {cell * f2.sum() / density:.4f}")
print(f"2 eV barrier: upper edge {barrier_top * 1e3:.2f}, "
      f"width {barrier_width * 1e3:.2f} meV")
print(f"0.4 eV spin-orbit: upper edge {split_top * 1e3:.2f}, "
      f"width {split_width * 1e3:.2f} meV")
print("tests ok")
```

Running it gives:

```
Kane gap: 0.40 eV; band-edge mass: 0.025 m0
well width: 8.0 nm; relative permittivity: 15
sheet density: 1.00e+12 cm^-2
Fermi wave number: 0.2507 nm^-1
hbar^2 kF^2/(2m): 95.76 meV
S1, S2 at k=0: 1.8304, 3.2250
E1, E2 at k=0: 166.07, 445.00 meV
spacing at k=0: 278.93 meV
S1, S2 at k=kF: 2.0755, 3.3702
E1, E2 at k=kF: 215.10, 474.04 meV
spacing at k=kF: 258.94 meV
in-plane masses at k=0: 0.0458, 0.0806 m0
band width: 19.99 meV
first-order width: 22.62 meV
near-parabolic control width: 0.034 meV
second subband fills at: 7.36e+12 cm^-2
n=2.50e+11 cm^-2: lower edge 273.46, width 5.47 meV
n=5.00e+11 cm^-2: lower edge 268.33, width 10.61 meV
n=1.00e+12 cm^-2: lower edge 258.94, width 19.99 meV
sheet conductance at upper edge: 220.5 uS
sheet conductance at lower edge: 253.6 uS
dipole length at k=0, kF: 1.5294, 1.5065 nm
depolarization shift s: 4.91 meV
ratio r = band width/s: 4.075
flat-band collective offset: 0.346 meV
flat-band collective weight: 0.292
true-band top mode offset: 0.256 meV
true-band top mode weight: 0.242
assumed lifetime FWHM: 6.0 meV
independent: mean 268.53, rms 5.76 meV
independent: peak 266.7, FWHM 20.6 meV
depolarized: mean 273.44, rms 5.76 meV
depolarized: peak 278.1, FWHM 14.7 meV
with exchange: mean 273.44, rms 5.76 meV
with exchange: peak 268.9, FWHM 15.1 meV
screening wave number: 0.1153 nm^-1
static Hartree shift of spacing: -1.51 meV
300 K: mean 261.96, rms 12.81 meV
300 K: weight below cold lower edge 0.346
300 K: upper-subband fraction 0.0001
2 eV barrier: upper edge 238.11, width 21.17 meV
0.4 eV spin-orbit: upper edge 295.57, width 20.33 meV
tests ok
```
